# Energy loss rate of hot electrons to non-polar optical and intervalley phonons

I want the mean power $P$ that one hot electron hands to a dispersionless phonon branch through a non-polar coupling. The case in view is a model of n-Si with a g-type intervalley phonon. I count $P$ as positive when energy flows from the electrons to the lattice.

## 1. Premises

1. **Bands.** Near each conduction-band minimum the energy is parabolic, with principal masses $m_1,m_2,m_3$. I measure $\mathbf k$ and the energy $E$ from the minimum. The minima come in pairs at $\pm\mathbf k_0$, with equal energies and equal masses. A g-type transition goes from one valley of a pair to the other, so there is one final valley. I set $m=(m_1m_2m_3)^{1/3}$.
2. **Phonons.** The branch has a single frequency $\omega_0$ and is in equilibrium at the lattice temperature $T$. Its occupation is $N_0=1/(e^{x_0}-1)$, with $x_0=\hbar\omega_0/kT$.
3. **Coupling.** The electron–phonon energy is $D_0$ times the displacement amplitude, where $D_0$ is a constant with the dimension of energy per length. Each mode is normalised as an oscillator of mass $\rho V$, with $\rho$ the mass density and $V$ the crystal volume. Overlap factors of the Bloch functions are included in $D_0$. Spin is conserved.
4. **Electrons.** They are non-degenerate, so final states count as empty. The part of the distribution that is even in $\mathbf k$ is a Maxwellian $\propto e^{-E/kT_e}$ with the same $T_e$ in all valleys. The field may add a part that is odd in $\mathbf k$.
5. **Rates.** Fermi's golden rule holds, with one phonon emitted or absorbed per event.

For scattering within a single valley by an optical phonon, the final valley is the initial one. The algebra below is then unchanged.

## 2. Scattering rates

**Matrix element.** An oscillator of mass $\rho V$ and frequency $\omega_0$ has the displacement operator $\sqrt{\hbar/(2\rho V\omega_0)}\,(a+a^\dagger)$. A mode of wavevector $\mathbf q$ attaches $e^{i\mathbf q\cdot\mathbf r}$ to $a$ and $e^{-i\mathbf q\cdot\mathbf r}$ to $a^\dagger$. For given initial and final electron states, crystal-momentum conservation selects one $\mathbf q$, up to a reciprocal lattice vector. The operator $a$ takes $N$ quanta to $N-1$ with squared element $N$, and $a^\dagger$ takes $N$ to $N+1$ with squared element $N+1$. Both are linear in $N$, so the thermal average replaces $N$ by $N_0$:

$$
|M_{\rm abs}|^2=\frac{\hbar D_0^2}{2\rho V\omega_0}\,N_0,\qquad
|M_{\rm em}|^2=\frac{\hbar D_0^2}{2\rho V\omega_0}\,(N_0+1).
$$

Neither depends on the electron wavevectors, so the sum over final states is a density of states.

**Density of states.** I rescale each component as $k_i=\sqrt{m_i/m}\,\kappa_i$. The Jacobian is $\sqrt{m_1m_2m_3/m^3}=1$, and the energy becomes $E=\hbar^2\kappa^2/2m$. The number of states per volume and per spin below $E$ in one valley is therefore a sphere's volume divided by $(2\pi)^3$:

$$
n(E)=\frac{4\pi}{3}\,\frac{(2mE)^{3/2}}{(2\pi\hbar)^3},
\qquad
g(E)=\frac{dn}{dE}=\frac{m^{3/2}\sqrt{E}}{\sqrt2\,\pi^2\hbar^3}.
$$

One spin is the right count, because the transition conserves spin.

**Golden rule.** Multiplying $2\pi/\hbar$, the squared element and $V g(E')$, with $E'$ the final energy, gives a common factor

$$
\frac{2\pi}{\hbar}\,\frac{\hbar D_0^2}{2\rho\omega_0}\,g(E')
=\frac{\pi D_0^2}{\rho\omega_0}\,g(E')
=C\sqrt{E'},\qquad
C=\frac{D_0^2m^{3/2}}{\sqrt2\,\pi\hbar^3\rho\,\omega_0}.
$$

The final energy is $E+\hbar\omega_0$ after absorption and $E-\hbar\omega_0$ after emission, so

$$
W_{\rm abs}(E)=C N_0\sqrt{E+\hbar\omega_0},\qquad
W_{\rm em}(E)=C(N_0+1)\sqrt{E-\hbar\omega_0}\quad(E>\hbar\omega_0),
$$

and $W_{\rm em}=0$ for $E<\hbar\omega_0$.

## 3. Average over the hot distribution

Both rates depend on $E$ alone, and $E$ is even in $\mathbf k$. The odd part of the distribution therefore drops out of their averages. What remains is the Maxwellian weighted by the density of states,

$$
p(E)\,dE=\frac{2}{\sqrt\pi}\,\frac{\sqrt E}{(kT_e)^{3/2}}\,e^{-E/kT_e}\,dE ,
$$

which is normalised to 1. The rates are the same functions in every valley, so the valley populations do not enter the power per electron.

Each emission removes $\hbar\omega_0$ from the electrons and each absorption returns it:

$$
P=\hbar\omega_0\left(\langle W_{\rm em}\rangle-\langle W_{\rm abs}\rangle\right).
$$

I write $x_e=\hbar\omega_0/kT_e$. In the absorption average I put $E=kT_e\,u$:

$$
\langle W_{\rm abs}\rangle=\frac{2}{\sqrt\pi}\,C\sqrt{kT_e}\;N_0\,J(x_e),\qquad
J(x)=\int_0^\infty\sqrt{u(u+x)}\;e^{-u}\,du .
$$

In the emission average I put $E=\hbar\omega_0+kT_e\,u$, so that $u$ measures the final energy. The square roots are again $\sqrt{u(u+x_e)}$, and the exponential gives an extra factor $e^{-x_e}$:

$$
\langle W_{\rm em}\rangle=\frac{2}{\sqrt\pi}\,C\sqrt{kT_e}\;(N_0+1)\,e^{-x_e}J(x_e).
$$

The same integral appears in both because each emission is the reverse of an absorption between the same two energies.

## 4. The integral

Let $z=x/2$ and substitute $u=z(\cosh t-1)$. Then $u+x=z(\cosh t+1)$, hence $u(u+x)=z^2\sinh^2t$, and $du=z\sinh t\,dt$. This gives

$$
J(x)=z^2e^{z}\int_0^\infty\sinh^2t\;e^{-z\cosh t}\,dt .
$$

I integrate by parts, using $\sinh t\,e^{-z\cosh t}=-\frac1z\frac{d}{dt}e^{-z\cosh t}$. The boundary terms vanish, at $t=0$ through $\sinh t$ and at infinity through the exponential. Hence

$$
\int_0^\infty\sinh^2t\;e^{-z\cosh t}\,dt=\frac1z\int_0^\infty\cosh t\;e^{-z\cosh t}\,dt=\frac{K_1(z)}{z},
$$

where the last step is the integral representation of the modified Bessel function $K_1$ for $z>0$. So

$$
J(x)=\frac x2\,e^{x/2}K_1\!\left(\frac x2\right).
$$

## 5. Assembling the loss rate

The difference of the averages contains $(N_0+1)e^{-x_e}-N_0$. From the Bose function, $N_0+1=N_0e^{x_0}$, so this bracket equals $N_0(e^{x_0-x_e}-1)$. The prefactor is

$$
A=\frac{2}{\sqrt\pi}\,\hbar\omega_0C=\sqrt{\frac2\pi}\,\frac{D_0^2m^{3/2}}{\pi\hbar^2\rho}.
$$

The frequency has cancelled from $A$. The result is

$$
\boxed{\;
P=\sqrt{\frac{2}{\pi}}\;\frac{D_0^2\,m^{3/2}(kT_e)^{1/2}}{\pi\hbar^2\rho}\;
N_0\left[e^{x_0-x_e}-1\right]\frac{x_e}{2}\,e^{x_e/2}K_1\!\left(\frac{x_e}{2}\right)
\;}
$$

If an electron can reach $Z$ equivalent final valleys with the same $D_0$ and $\omega_0$, the sum over final states is $Z$ times larger, and so is $P$. For the g-type process $Z=1$.

## 6. What the formula says

**Sign and balance.** $J$ is positive, so the bracket sets the sign. $P$ is positive for $T_e>T$, zero for $T_e=T$ and negative for $T_e<T$.

**Close to equilibrium.** To first order in $T_e-T$ the bracket is $x_0(T_e-T)/T$, and all other factors can be taken at $T_e=T$. The mean energy of the Maxwellian is $\frac32kT_e$. I define a relaxation time $\tau_E$ by $P=\frac32k(T_e-T)/\tau_E$ and obtain

$$
\frac1{\tau_E}=\frac{2A}{3\sqrt{kT}}\,N_0\,x_0\,J(x_0).
$$

**Very hot electrons.** The inequality $u\le\sqrt{u(u+x)}\le u+x/2$ gives $1\le J(x)\le1+x/2$, so $J\to1$ as $x\to0$. For $kT_e\gg\hbar\omega_0$ at fixed $T$, the bracket with its factor tends to $N_0(e^{x_0}-1)=1$. Hence

$$
P\to A\sqrt{kT_e}.
$$

The lattice temperature has dropped out: stimulated emission and absorption cancel in this limit, and spontaneous emission remains.

**Cold electrons.** Here I need $J$ at large $x$. From $1\le\sqrt{1+u/x}\le1+u/(2x)$ and the gamma integrals,

$$
\frac{\sqrt{\pi x}}2\le J(x)\le\frac{\sqrt{\pi x}}2\left(1+\frac{3}{4x}\right).
$$

For $kT_e\ll\hbar\omega_0$ this turns $A\sqrt{kT_e}\,J(x_e)$ into a constant,

$$
A\sqrt{kT_e}\,J(x_e)\to\frac{A\sqrt{\pi\hbar\omega_0}}2
=\frac{D_0^2m^{3/2}\sqrt{\hbar\omega_0}}{\sqrt2\,\pi\hbar^2\rho}\equiv P_0 .
$$

The loss rate is then $P\to P_0\left[(N_0+1)e^{-x_e}-N_0\right]$. The ratio of the absorption term to the emission term is $e^{x_e-x_0}$. Two cases follow.

- If the lattice is much colder still, so that $x_0-x_e\gg1$ as well as $x_e\gg1$, then $N_0\ll1$ and
$$
P\to P_0\,e^{-\hbar\omega_0/kT_e}.
$$
The loss is activated with the phonon energy, since an electron must lie above $\hbar\omega_0$ to emit.
- If $T$ is held fixed while $T_e\to0$, then $P\to-N_0P_0$. The electrons gain energy by absorption, and there is no activated loss. The activated law thus requires $kT\ll kT_e\ll\hbar\omega_0$ in the sense of the two inequalities above.

## 7. Link to the applied field

I take a homogeneous steady state and let this phonon be the one channel through which the electrons exchange energy with the lattice. Other collisions conserve the total electron energy. With the force $\mathbf f$ on an electron, the Boltzmann equation reads

$$
\frac{\mathbf f}{\hbar}\cdot\nabla_{\mathbf k}f=\left(\frac{\partial f}{\partial t}\right)_{\rm coll}.
$$

I multiply by $E(\mathbf k)$, sum over states and valleys, and integrate the left side by parts. The boundary term vanishes because $f$ falls off exponentially. Since $\nabla_{\mathbf k}E=\hbar\mathbf v$, the left side is $-\mathbf f\cdot\mathbf v_d$ per electron, with $\mathbf v_d$ the mean velocity. The right side is $-P$. For a drift along the force, with elementary charge $q$ and field magnitude $F$,

$$
qFv_d=P .
$$

## 8. Numerical illustration: model n-Si with a g-type phonon

I take a phonon energy of 62 meV, a lattice at 300 K and electrons at 600 K. The remaining parameters are assumed, so the results belong to the model:

- coupling $D_0$ = 10⁹ eV/cm (assumed)
- density-of-states mass of one valley $m$ = 0.3 free-electron masses (assumed)
- mass density $\rho$ = 2300 kg/m³ (assumed)
- drift velocity $v_d$ = 5 × 10⁶ cm/s (assumed)

The reduced energies are $x_0$ = 2.40 and $x_e$ = 1.20. They give $N_0$ = 0.100 and $J(x_e)$ = 1.42.

| Quantity | Value |
|---|---|
| mean emission rate $\langle W_{\rm em}\rangle$ | 1.58 × 10¹² s⁻¹ |
| mean absorption rate $\langle W_{\rm abs}\rangle$ | 4.75 × 10¹¹ s⁻¹ |
| energy loss rate $P$ per electron | 6.82 × 10¹⁰ eV/s |
| the same in watts | 1.09 × 10⁻⁸ W |

The difference of the two rates, times the phonon energy, reproduces $P$. With the assumed drift velocity, the energy balance $F=P/(qv_d)$ gives the field that holds this model electron gas at 600 K: $F$ = 1.36 × 10⁴ V/cm.